# Why Stark levels cross in hydrogen but anticross in alkali atoms: test program

```python
"""Stark levels of adjacent n: exact crossing in hydrogen, anticrossing with a core.

Result under test (Hartree atomic units, H = p^2/2 - 1/r + F z + core):
  the top level of n and the bottom level of n' = n+1 cross for a bare Coulomb
  potential; a core with small quantum defects d0 (s) and d1 (p) opens a gap
      2 |d0 + 3 k k' d1 / sqrt((n^2-1)(n'^2-1))| / (n n')^2        for m = 0,
      2 d1 c c' / (n n')^(3/2), c^2 = 3(n^2-k^2)/(2n(n^2-1))       for m = 1.
Symbols: F field, k = n1 - n2 parabolic label, m magnetic quantum number,
  beta1 + beta2 = 1 separation constants in xi = r+z and eta = r-z.
The gaps are found by diagonalization with an explicit core potential
  -A_l exp(-r) acting on l = 0 and l = 1; A_l is set to give the chosen defect.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

# ---------- conserved operator of hydrogen in a field, symbolic test ----------
x, y, z = sp.symbols("x y z", real=True)
r_sym = sp.sqrt(x**2 + y**2 + z**2)
POINT = {x: 1, y: 2, z: 2}


def hamiltonian(f, field, core):
    lap = sum(sp.diff(f, q, 2) for q in (x, y, z))
    return -lap / 2 + (-1 / r_sym + field * z + core) * f


def conserved(f, field):
    def rot_x(g):
        return y * sp.diff(g, z) - z * sp.diff(g, y)

    def rot_y(g):
        return z * sp.diff(g, x) - x * sp.diff(g, z)
    cross = (sp.diff(rot_y(f), x) - sp.diff(rot_x(f), y)
             + rot_y(sp.diff(f, x)) - rot_x(sp.diff(f, y)))
    return -cross / 2 - z / r_sym * f - field * (x**2 + y**2) / 2 * f


def commutator(core):
    f = x * z**2 + y**2 * z + x**2
    field = sp.Rational(1, 7)
    value = (hamiltonian(conserved(f, field), field, core)
             - conserved(hamiltonian(f, field, core), field))
    return sp.simplify(value.subs(POINT))


comm_hydrogen = commutator(sp.Integer(0))
comm_core = commutator(-sp.exp(-r_sym))
assert comm_hydrogen == 0
assert abs(float(comm_core)) > 1e-3
# n = 2, k = 1 state: the conserved quantity must be beta2 - beta1 = -1/2
psi_21 = sp.exp(-r_sym / 2) * (1 - (r_sym + z) / 2)
ratio = sp.simplify((conserved(psi_21, 0) / psi_21).subs(POINT))
assert abs(float(ratio) + 0.5) < 1e-12


# ---------- hydrogen from the separated parabolic equations (m = 0) ----------
def beta(index, energy, field, size=40):
    """Separation constant number `index`; field > 0 for xi, < 0 for eta."""
    kappa = np.sqrt(-2 * energy)
    j = np.arange(size + 2)
    pos = np.diag(2.0 * j + 1) - np.diag(j[1:], 1) - np.diag(j[1:], -1)
    square = (pos @ pos)[:size, :size]
    mat = np.diag(kappa * (j[:size] + 0.5)) + field * square / (4 * kappa**2)
    return np.linalg.eigvalsh(mat)[index]


def parabolic_energy(n1, n2, field):
    n = n1 + n2 + 1
    guess = -0.5 / n**2 + 1.5 * n * (n1 - n2) * field
    return brentq(lambda e: beta(n1, e, field) + beta(n2, e, -field) - 1,
                  1.03 * guess, 0.97 * guess, xtol=1e-15)


def linear_crossing(n, m=0):
    k_top, k_bottom = n - 1 - m, -(n - m)
    return ((0.5 / n**2 - 0.5 / (n + 1)**2)
            / (1.5 * (n * k_top - (n + 1) * k_bottom)))


def exact_crossing(n):
    first = linear_crossing(n)
    return brentq(lambda f: parabolic_energy(n - 1, 0, f)
                  - parabolic_energy(0, n, f), 0.93 * first, 1.04 * first,
                  xtol=1e-16)


# ---------- spherical basis: radial Laguerre functions on a Gauss grid ----------
DECAY, N_RADIAL, L_MAX, E_CUT = 0.14, 38, 19, 0.2
node, weight = roots_laguerre(90)
radius = node / (2 * DECAY)


@lru_cache(maxsize=None)
def primitive(l):
    """Orthonormal radial functions and their slopes, times root weights."""
    alpha = 2 * l + 2
    fun, slope = [], []
    for j in range(N_RADIAL):
        norm = np.exp(0.5 * (gammaln(j + 1) - gammaln(j + alpha + 1)))
        front = norm * node**(l + 1) * np.sqrt(weight)
        lag = eval_genlaguerre(j, alpha, node)
        dlag = -eval_genlaguerre(j - 1, alpha + 1, node) if j else 0 * node
        fun.append(front * lag)
        slope.append(2 * DECAY * front * (((l + 1) / node - 0.5) * lag + dlag))
    return np.array(fun), np.array(slope)


@lru_cache(maxsize=None)
def radial_states(l, strength):
    """Field-free energies and functions for the core -strength*exp(-r)."""
    fun, slope = primitive(l)
    pot = l * (l + 1) / (2 * radius**2) - 1 / radius - strength * np.exp(-radius)
    energy, coef = np.linalg.eigh(0.5 * slope @ slope.T + (fun * pot) @ fun.T)
    states = coef.T @ fun
    states *= np.where(states[:, :1] < 0, -1.0, 1.0)
    keep = energy < E_CUT
    return energy[keep], states[keep]


overlap_error = max(np.abs(primitive(l)[0] @ primitive(l)[0].T
                           - np.eye(N_RADIAL)).max() for l in range(L_MAX + 1))
assert overlap_error < 1e-8


def defect(l, strength, n=10):
    return n - 1 / np.sqrt(-2 * radial_states(l, strength)[0][n - l - 1])


def core_strength(l, target):
    if target == 0:
        return 0.0
    return brentq(lambda a: defect(l, a) - target, 0.0, 6.0, xtol=1e-10)


def angular(l, m):
    return np.sqrt(((l + 1)**2 - m**2) / ((2 * l + 1) * (2 * l + 3)))


def stark_matrices(m, d0, d1):
    strengths = {0: core_strength(0, d0), 1: core_strength(1, d1)}
    parts = [radial_states(l, strengths.get(l, 0.0)) for l in range(m, L_MAX + 1)]
    start = np.concatenate([[0], np.cumsum([len(p[0]) for p in parts])])
    dip = np.zeros((start[-1], start[-1]))
    for i in range(len(parts) - 1):
        block = angular(i + m, m) * (parts[i][1] * radius) @ parts[i + 1][1].T
        dip[start[i]:start[i + 1], start[i + 1]:start[i + 2]] = block
        dip[start[i + 1]:start[i + 2], start[i]:start[i + 1]] = block.T
    return np.diag(np.concatenate([p[0] for p in parts])), dip


def pair(matrices, field, n, m=0):
    """Top level of n and the next level above it, found by counting."""
    upper = (n * (n + 1) // 2) if m == 0 else (n * (n - 1) // 2)
    return eigh(matrices[0] + field * matrices[1], eigvals_only=True,
                subset_by_index=[upper - 1, upper])


def minimum_gap(n, m, d0, d1, centre):
    mats = stark_matrices(m, d0, d1)

    def scaled_square(f):
        low, high = pair(mats, f * centre, n, m)
        return ((high - low) * n**4)**2
    res = minimize_scalar(scaled_square, bounds=(0.97, 1.03), method="bounded",
                          options={"xatol": 2e-5})
    assert 0.972 < res.x < 1.028
    return np.sqrt(res.fun) / n**4, res.x * centre


def content_m1(n, k):
    return np.sqrt(3 * (n**2 - k**2) / (2 * n * (n**2 - 1)))


def gap_formula(n, m, d0, d1):
    q = n + 1
    if m == 0:
        cross = 3 * (n - 1) * (-n) / np.sqrt((n**2 - 1) * (q**2 - 1))
        return 2 * abs(d0 + cross * d1) / (n * q)**2
    return 2 * d1 * content_m1(n, n - 2) * content_m1(q, -(n - 1)) / (n * q)**1.5


# ---------- low-l content from diagonalizing z inside one manifold ----------
def manifold(n, m):
    funs = [radial_states(l, 0.0)[1][n - l - 1] for l in range(m, n)]
    off = [angular(i + m, m) * np.sum(funs[i] * radius * funs[i + 1])
           for i in range(len(funs) - 1)]
    value, vec = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    return value, vec * np.sign(vec[0])


N = 10
value, vec = manifold(N, 0)
k_all = np.arange(-(N - 1), N, 2)
assert np.allclose(value, 1.5 * N * k_all, atol=1e-5)
assert np.allclose(vec[0], 1 / np.sqrt(N), atol=1e-6)
assert np.allclose(vec[1], -k_all * np.sqrt(3 / (N * (N**2 - 1))), atol=1e-6)
s_share, p_share = vec[0, -1]**2, vec[1, -1]**2
value1, vec1 = manifold(N, 1)
assert np.allclose(vec1[0], content_m1(N, np.arange(-(N - 2), N - 1, 2)), atol=1e-6)

# ---------- core matrix element between adjacent n ----------
SMALL = 0.01
element_ratio = []
for l in (0, 1):
    a_l = core_strength(l, SMALL)
    free = radial_states(l, 0.0)[1]
    element = -a_l * np.sum(free[N - l - 1] * np.exp(-radius) * free[N - l])
    element_ratio.append(element / (-SMALL / (N * (N + 1))**1.5))
    assert abs(element_ratio[-1] - 1) < 0.08  # first order in the core, finite n

# ---------- hydrogen: exact crossing by two roads ----------
f_cross = exact_crossing(N)
e_cross = parabolic_energy(N - 1, 0, f_cross)
beta_top, beta_bottom = beta(N - 1, e_cross, f_cross), beta(0, e_cross, f_cross)
ladder = [beta(j, e_cross, f_cross) for j in range(N + 1)]
assert np.all(np.diff(ladder) > 0)
assert e_cross < -2 * np.sqrt(f_cross)
hyd_low, hyd_high = pair(stark_matrices(0, 0.0, 0.0), f_cross, N)
assert abs(hyd_low - e_cross) < 5e-9 and abs(hyd_high - e_cross) < 5e-9
assert hyd_high - hyd_low < 5e-9

# ---------- gaps with a weak core against the formula ----------
gap_s, _ = minimum_gap(N, 0, SMALL, 0.0, f_cross)
gap_s12, _ = minimum_gap(12, 0, SMALL, 0.0, exact_crossing(12))
gap_sp, _ = minimum_gap(N, 0, SMALL, SMALL, f_cross)
closing_d1 = SMALL * np.sqrt((N**2 - 1) * ((N + 1)**2 - 1)) / (3 * N * (N - 1))
gap_closed, _ = minimum_gap(N, 0, SMALL, closing_d1, f_cross)
gap_m1, _ = minimum_gap(N, 1, 0.0, SMALL, linear_crossing(N, 1))
for found, args in ((gap_s, (N, 0, SMALL, 0.0)), (gap_s12, (12, 0, SMALL, 0.0)),
                    (gap_sp, (N, 0, SMALL, SMALL)), (gap_m1, (N, 1, 0.0, SMALL))):
    # leading-order formula: for s only, the weak-core shortfall is about 2.3/n^2,
    # plus a smaller part from the finite defect
    assert abs(found / gap_formula(*args) - 1) < 0.2, (found, args)
assert gap_closed < 0.15 * gap_s
assert gap_s > 100 * (hyd_high - hyd_low)

# ---------- worked example ----------
D0, D1 = 0.1, 0.01
gap_ex, f_ex = minimum_gap(N, 0, D0, D1, f_cross)
est_ex = gap_formula(N, 0, D0, D1)
assert abs(gap_ex / est_ex - 1) < 0.3
mats_ex = stark_matrices(0, D0, D1)
dipoles = []
for factor in (0.97, 1.03):
    _, v = eigh(mats_ex[0] + factor * f_ex * mats_ex[1],
                subset_by_index=[N * (N + 1) // 2 - 1] * 2)
    dipoles.append(float(v[:, 0] @ mats_ex[1] @ v[:, 0]))
assert dipoles[0] > 80 and dipoles[1] < -80
large = []
for d in (0.2, 0.4):
    low, high = pair(stark_matrices(0, d, 0.0), f_cross, N)
    large.append((d, high - low, gap_formula(N, 0, d, 0.0)))
    assert high - low > 5 * gap_s

GHZ = physical_constants["hartree-hertz relationship"][0] / 1e9
KV_CM = physical_constants["atomic unit of electric field"][0] / 1e5
print(f"commutator [H,C] on test function, hydrogen: {comm_hydrogen}")
print(f"same with core -exp(-r) (a.u.): {float(comm_core):.4f}")
print(f"n = {N}, n' = {N + 1}, m = 0, k = {N - 1}, k' = {-N}")
print(f"crossing field, 1/(3 n^5) (a.u.): {1 / (3 * N**5):.4e}")
print(f"crossing field, linear Stark effect (a.u.): {linear_crossing(N):.4e}")
print(f"crossing field, separated equations (a.u.): {f_cross:.4e}")
print(f"crossing field, separated equations (kV/cm): {f_cross * KV_CM:.2f}")
print(f"F n^4 at crossing: {f_cross * N**4:.4f}")
print(f"energy at crossing (a.u.): {e_cross:.6e}")
print(f"barrier top -2 sqrt(F) (a.u.): {-2 * np.sqrt(f_cross):.6e}")
print(f"beta1 of top n={N} state: {beta_top:.4f}")
print(f"beta1 of bottom n={N + 1} state: {beta_bottom:.4f}")
print(f"hydrogen gap, spherical basis (a.u.): {hyd_high - hyd_low:.1e}")
print(f"s share of n={N}, k={N - 1}: {s_share:.4f}")
print(f"p share of n={N}, k={N - 1}: {p_share:.4f}")
print(f"core element / formula, s and p: {element_ratio[0]:.3f} {element_ratio[1]:.3f}")
print(f"weak-core defect used in tests: {SMALL}")
print("gaps in a.u.: diagonalized, formula, ratio")
for label, found, args in (
        ("s only, n=10", gap_s, (N, 0, SMALL, 0.0)),
        ("s only, n=12", gap_s12, (12, 0, SMALL, 0.0)),
        ("s and p equal, n=10", gap_sp, (N, 0, SMALL, SMALL)),
        ("m=1, p only, n=10", gap_m1, (N, 1, 0.0, SMALL))):
    ref = gap_formula(*args)
    print(f"  {label}: {found:.3e} {ref:.3e} {found / ref:.3f}")
print(f"p defect predicted to close the gap: {closing_d1:.5f}")
print(f"gap left there (a.u.): {gap_closed:.2e}")
print(f"gap left there / s-only gap: {gap_closed / gap_s:.3f}")
print(f"example defects d0, d1: {D0} {D1}")
print(f"example core strengths A0, A1 (a.u.): {core_strength(0, D0):.4f} "
      f"{core_strength(1, D1):.4f}")
print(f"example field of smallest gap (a.u.): {f_ex:.4e}")
print(f"example gap, formula (a.u.): {est_ex:.3e}")
print(f"example gap, diagonalized (a.u.): {gap_ex:.3e}")
print(f"example gap, formula (GHz): {est_ex * GHZ:.1f}")
print(f"example gap, diagonalized (GHz): {gap_ex * GHZ:.1f}")
print(f"example diagonalized / formula: {gap_ex / est_ex:.3f}")
print(f"<z> of lower level, 3% below that field (a.u.): {dipoles[0]:.1f}")
print(f"<z> of lower level, 3% above that field (a.u.): {dipoles[1]:.1f}")
print("larger s defects, level separation at hydrogen's crossing field (a.u.)")
for d, found, ref in large:
    print(f"  d0={d}: diagonalized {found:.3e}, formula {ref:.3e}")
print("finished without a failed check")
```

Printed output:

```
commutator [H,C] on test function, hydrogen: 0
same with core -exp(-r) (a.u.): 0.4979
n = 10, n' = 11, m = 0, k = 9, k' = -10
crossing field, 1/(3 n^5) (a.u.): 3.3333e-06
crossing field, linear Stark effect (a.u.): 2.8926e-06
crossing field, separated equations (a.u.): 2.8673e-06
crossing field, separated equations (kV/cm): 14.74
F n^4 at crossing: 0.0287
energy at crossing (a.u.): -4.620095e-03
barrier top -2 sqrt(F) (a.u.): -3.386615e-03
beta1 of top n=10 state: 0.9521
beta1 of bottom n=11 state: 0.0482
hydrogen gap, spherical basis (a.u.): 6.1e-15
s share of n=10, k=9: 0.1000
p share of n=10, k=9: 0.2455
core element / formula, s and p: 1.005 0.996
weak-core defect used in tests: 0.01
gaps in a.u.: diagonalized, formula, ratio
  s only, n=10: 1.595e-06 1.653e-06 0.965
  s only, n=12: 7.993e-07 8.218e-07 0.973
  s and p equal, n=10: 2.352e-06 2.442e-06 0.963
  m=1, p only, n=10: 8.362e-07 8.632e-07 0.969
p defect predicted to close the gap: 0.00404
gap left there (a.u.): 8.08e-09
gap left there / s-only gap: 0.005
example defects d0, d1: 0.1 0.01
example core strengths A0, A1 (a.u.): 0.4610 0.0478
example field of smallest gap (a.u.): 2.8776e-06
example gap, formula (a.u.): 1.243e-05
example gap, diagonalized (a.u.): 1.049e-05
example gap, formula (GHz): 81.8
example gap, diagonalized (GHz): 69.0
example diagonalized / formula: 0.843
<z> of lower level, 3% below that field (a.u.): 117.0
<z> of lower level, 3% above that field (a.u.): -160.5
larger s defects, level separation at hydrogen's crossing field (a.u.)
  d0=0.2: diagonalized 2.606e-05, formula 3.306e-05
  d0=0.4: diagonalized 4.182e-05, formula 6.612e-05
finished without a failed check
```
